# The k² Term in Low-Energy s-Wave Scattering from a Polarizable Atom: a numerical check

```python
"""Low-energy s-wave scattering by a potential with a polarization tail.

Result under test (Hartree atomic units, k -> 0):
  tan(delta) = -A k - (pi alpha/3) k^2 - (4/3) alpha A k^3 ln k + O(k^3)
delta : s-wave phase shift        k : wave number, energy = k^2/2
A     : scattering length, zero-energy solution u -> r - A
alpha : dipole polarizability, potential -> -alpha/(2 r^4)
The k^2 term is absent when the potential has finite range.
Model: hard wall at radius R, pure polarization tail outside it.
Running length a(r): the value of -tan(delta)/k if the potential ended at r.
"""
from math import atan2, cos, factorial, log, pi, sin, sqrt, tan, atan
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
END_PHASE = 200.0      # integrate out to k r = END_PHASE


def integrate_wave(k, alpha, wall, end, l=0, u6=0.0):
    """Integrate u'' = [l(l+1)/r^2 - alpha/r^4 + u6/r^6 - k^2] u from the wall."""
    def rhs(r, y):
        q = 1.0 / (r * r)
        return (y[1], (l * (l + 1) * q - alpha * q * q + u6 * q**3 - k * k) * y[0])
    sol = solve_ivp(rhs, (wall, end), [0.0, 1.0], method="DOP853",
                    rtol=1e-13, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def tan_phase(k, alpha, wall, end=None, l=0, u6=0.0):
    """Match the integrated wave to free waves of angular momentum 0 or 1."""
    end = END_PHASE / k if end is None else end
    u, du = integrate_wave(k, alpha, wall, end, l, u6)
    x = k * end
    if l == 0:
        s, c, ds, dc = sin(x), cos(x), k * cos(x), -k * sin(x)
    else:
        s, c = sin(x) / x - cos(x), cos(x) / x + sin(x)
        ds = k * (cos(x) / x - sin(x) / x**2 + sin(x))
        dc = k * (-sin(x) / x - cos(x) / x**2 + cos(x))
    return (u * ds - du * s) / (du * c - u * dc)


def zero_energy_length(alpha, wall, end, u6=0.0):
    u, du = integrate_wave(0.0, alpha, wall, end, 0, u6)
    return end - u / du


def wall_for_length(alpha, length):
    return sqrt(alpha) / atan2(sqrt(alpha), length)


# --- Polarizabilities of the H atom in the basis r^p exp(-r) ---
def moment(n):
    return factorial(n) / 2.0**(n + 1)


def hydrogen_matrices(l):
    powers = range(l + 1, l + 5)
    overlap = np.array([[moment(p + q) for q in powers] for p in powers])
    energy = np.array([[0.5 * (p * q * moment(p + q - 2)
                               - (p + q) * moment(p + q - 1) + moment(p + q))
                        + 0.5 * l * (l + 1) * moment(p + q - 2)
                        - moment(p + q - 1) for q in powers] for p in powers])
    return powers, overlap, energy


def hydrogen_response(l):
    powers, overlap, energy = hydrogen_matrices(l)
    drive = np.array([2 * moment(p + l + 1) for p in powers]) / sqrt(2 * l + 1)
    response = np.linalg.solve(energy + 0.5 * overlap, drive)
    return 2 * drive @ response, response @ overlap @ response


alpha_h, nonadiabatic_h = hydrogen_response(1)
quadrupole_h, _ = hydrogen_response(2)
field = 0.002
p0, s0, h0 = hydrogen_matrices(0)
p1, s1, h1 = hydrogen_matrices(1)
coupling = field / sqrt(3) * np.array([[moment(p + q + 1) for q in p1] for p in p0])
zero = np.zeros((4, 4))
field_energy = eigh(np.block([[h0, coupling], [coupling.T, h1]]),
                    np.block([[s0, zero], [zero, s1]]), eigvals_only=True)[0]
alpha_field = -2 * (field_energy + 0.5) / field**2
assert abs(alpha_field / alpha_h - 1) < 5e-3  # higher powers of the field remain


# --- The integral that fixes the k^2 coefficient ---
def accumulation_density(x):
    if x < 0.01:
        return 1 / 3 - 2 * x * x / 45
    return (x * x - sin(x)**2) / x**4


def accumulated(x):
    return quad(accumulation_density, 0, x, limit=500, epsabs=1e-11)[0]


integral = accumulated(200.0) + 1 / 200.0 - 1 / (6 * 200.0**3)
assert abs(integral - pi / 3) < 1e-7

# --- Coefficients from integrated waves, for both signs of A ---
coefficient_rows = []
for alpha, length in [(alpha_h, 1.8), (10.0, -1.5)]:
    wall = wall_for_length(alpha, length)
    far = 1.0e4
    numeric_length = zero_energy_length(alpha, wall, far) - alpha / far
    assert abs(numeric_length - length) < 1e-6
    ks = (0.002, 0.001)
    slopes = [(-tan_phase(k, alpha, wall) / k - length) / k for k in ks]
    log_coeff = 4 * alpha * length / 3
    cleaned = [g - log_coeff * k * log(k) for g, k in zip(slopes, ks)]
    quadratic = 2 * cleaned[1] - cleaned[0]
    assert abs(quadratic / (pi * alpha / 3) - 1) < 1e-3
    reduced = [(g - pi * alpha / 3) / k for g, k in zip(slopes, ks)]
    log_numeric = (reduced[0] - reduced[1]) / log(2)
    assert abs(log_numeric / log_coeff - 1) < 0.05  # next power of k remains
    coefficient_rows.append((alpha, length, quadratic, pi * alpha / 3,
                             log_numeric, log_coeff))

# --- First-order equation for the running length against the wave itself ---
alpha, length = alpha_h, 1.8
wall = wall_for_length(alpha, length)
k_test = 0.05
running = solve_ivp(lambda r, a: [-alpha / r**4 * (sin(k_test * r) / k_test
                                                  - a[0] * cos(k_test * r))**2],
                    (wall, END_PHASE / k_test), [tan(k_test * wall) / k_test],
                    method="DOP853", rtol=1e-11, atol=1e-12)
assert running.success
assert abs(running.y[0, -1] + tan_phase(k_test, alpha, wall) / k_test) < 1e-7

# --- The k^2 term builds up at distances of order 1/k ---
k_small = 2.0e-4
for x in (1.0, 2.0, 5.0):
    radius = x / k_small
    angle = sqrt(alpha) * (1 / wall - 1 / radius)
    slope = sin(angle) + sqrt(alpha) / radius * cos(angle)
    a_zero = radius - radius * sin(angle) / slope
    a_k = -tan_phase(k_small, alpha, wall, end=radius) / k_small
    assert abs((a_k - a_zero) / (alpha * k_small * accumulated(x)) - 1) < 0.03
x_half = brentq(lambda x: accumulated(x) - pi / 6, 0.5, 5.0)

# --- Cutting the tail removes the term ---
cut = 10.0
length_cut = zero_energy_length(alpha, wall, cut)
shift_cut = [-tan_phase(k, alpha, wall, end=cut) / k - length_cut
             for k in (0.004, 0.002)]
shift_full = [-tan_phase(k, alpha, wall) / k - length for k in (0.004, 0.002)]
ratio_cut = shift_cut[0] / shift_cut[1]
ratio_full = shift_full[0] / shift_full[1]
assert abs(ratio_cut - 4) < 0.02
assert abs(ratio_full - 2) < 0.1

# --- p-wave phase of order k^2 ---
p_ratio = tan_phase(0.002, alpha, wall, l=1) / (pi * alpha * 0.002**2 / 15)
assert abs(p_ratio - 1) < 0.03

# --- Worked example: slow electrons on H atoms, triplet model ---
temperature = 300.0
thermal_ev = const.k * temperature / const.e
energies_mev = [1.0, 5.0, 10.0, 1000 * thermal_ev, 100.0]
table = []
for energy_mev in energies_mev:
    k = sqrt(2 * energy_mev / 1000 / HARTREE_EV)
    one = -length * k
    two = one - pi * alpha * k**2 / 3
    three = two - 4 * alpha * length * k**3 * log(k) / 3
    table.append((energy_mev, k, tan_phase(k, alpha, wall), one, two, three))
assert abs(table[0][4] - table[0][2]) < 0.3 * abs(table[0][3] - table[0][2])

k_th, t_th = table[3][1], table[3][2]
area = BOHR**2 / 1e-20


def s_cross_section(t, k):
    return 4 * pi / k**2 * t * t / (1 + t * t) * area


sigma_t = s_cross_section(t_th, k_th)
sigma_zero = 4 * pi * length**2 * area
sigma_linear = 4 * pi * (length**2 + 2 * pi * alpha * length * k_th / 3) * area

# --- Effects outside the triplet s-wave model ---
singlet_length = 6.0
singlet_wall = sqrt(alpha) / (pi + atan(sqrt(alpha) / singlet_length))
singlet_check = zero_energy_length(alpha, singlet_wall, 1e4) - alpha / 1e4
assert abs(singlet_check - singlet_length) < 1e-5
sigma_s = s_cross_section(tan_phase(k_th, alpha, singlet_wall), k_th)
sigma_mean = 0.25 * sigma_s + 0.75 * sigma_t

t_p = tan_phase(k_th, alpha, wall, l=1)
d0, d1 = atan(t_th), atan(t_p)
p_share = 3 * sin(d1)**2 / sin(d0)**2
momentum_ratio = (sin(d0 - d1)**2 + 2 * sin(d1)**2) / sin(d0)**2

u6 = 6 * nonadiabatic_h - quadrupole_h
wall6 = brentq(lambda w: zero_energy_length(alpha, w, 1e4, u6) - alpha / 1e4
               - length, 1.0, wall + 0.1, xtol=1e-10)
t6 = tan_phase(k_th, alpha, wall6, u6=u6)

pressure_torr, electron_density = 1.0, 1.0e16
gas_density = pressure_torr * const.torr / (const.k * temperature)
spacing_nm = gas_density**(-1 / 3) * 1e9
debye_nm = sqrt(const.epsilon_0 * const.k * temperature
                / (electron_density * const.e**2)) * 1e9

print(f"H dipole polarizability: {alpha_h:.6f} a.u.; finite field {alpha_field:.5f} a.u.")
print(f"H quadrupole polarizability: {quadrupole_h:.5f} a.u.")
print(f"H nonadiabatic coefficient: {nonadiabatic_h:.5f} a.u.")
print(f"Integral of (x^2-sin^2 x)/x^4: {integral:.8f}; pi/3 = {pi / 3:.8f}")
for row in coefficient_rows:
    print(f"alpha = {row[0]:.2f} a.u., A = {row[1]:.2f} bohr:")
    print(f"  k^2 coefficient magnitude: wave {row[2]:.5f}, formula {row[3]:.5f} a.u.")
    print(f"  k^3 ln k coefficient magnitude (signed as A): wave {row[4]:.3f}, "
          f"formula {row[5]:.3f} a.u.")
print(f"Tail cut at {cut:.1f} bohr: scattering length {length_cut:.5f} bohr")
print(f"Shift ratio on doubling k (0.002 to 0.004 a.u.): cut {ratio_cut:.4f}, "
      f"full {ratio_full:.4f}")
print(f"p-wave phase / (pi alpha k^2/15) at k = 0.002 a.u.: {p_ratio:.4f}")
print(f"Triplet model: A = {length:.2f} bohr, wall R = {wall:.5f} bohr")
print("E (meV), k (a.u.), tan(delta): wave, 1 term, 2 terms, with log")
for row in table:
    print(f"  {row[0]:7.3f} {row[1]:.6f} {row[2]:.6f} {row[3]:.6f} "
          f"{row[4]:.6f} {row[5]:.6f}")
print(f"Temperature: {temperature:.0f} K; thermal energy kT: {1000 * thermal_ev:.3f} meV")
print(f"At kT: -tan(delta)/k = {-t_th / k_th:.4f} bohr")
print(f"At kT: |log term / k^2 term| = {4 * length * k_th * abs(log(k_th)) / pi:.3f}")
print(f"Half of k^2 term gathered by k r = {x_half:.4f}")
print(f"  this radius at kT: {x_half / k_th * BOHR * 1e9:.3f} nm")
print(f"Triplet s-wave cross section at kT: {sigma_t:.4f} x 1e-20 m^2")
print(f"  zero-energy value: {sigma_zero:.4f} x 1e-20 m^2")
print(f"  value with the term linear in k: {sigma_linear:.4f} x 1e-20 m^2")
print(f"Singlet model: A = {singlet_length:.1f} bohr, wall R = {singlet_wall:.5f} bohr")
print(f"  singlet s-wave cross section at kT: {sigma_s:.3f} x 1e-20 m^2")
print(f"  spin-averaged cross section at kT: {sigma_mean:.3f} x 1e-20 m^2")
print(f"  singlet share of the average: {100 * 0.25 * sigma_s / sigma_mean:.1f} %")
print(f"Hard-wall model p wave at kT (wall fitted to s wave only, no p-wave exchange): tan(delta_1) = {t_p:.6f}")
print(f"  p-wave / s-wave total cross section: {100 * p_share:.3f} %")
print(f"  momentum-transfer (s,p) / s-wave cross section: {momentum_ratio:.4f}")
print(f"r^-6 tail, A held: wall {wall6:.5f} bohr, tan(delta) at kT {t6:.6f}")
print(f"  relative change of tan(delta): {100 * (t6 / t_th - 1):.2f} %")
print(f"Gas at {pressure_torr:.1f} Torr: mean atom spacing {spacing_nm:.2f} nm")
print(f"Electron density {electron_density:.1e} m^-3: Debye length {debye_nm:.0f} nm")
print(f"Electron / proton mass (recoil): {100 * const.m_e / const.m_p:.4f} %")
print("PASS")
```

Running it gives:

```
H dipole polarizability: 4.500000 a.u.; finite field 4.50021 a.u.
H quadrupole polarizability: 15.00000 a.u.
H nonadiabatic coefficient: 5.37500 a.u.
Integral of (x^2-sin^2 x)/x^4: 1.04719755; pi/3 = 1.04719755
alpha = 4.50 a.u., A = 1.80 bohr:
  k^2 coefficient magnitude: wave 4.71242, formula 4.71239 a.u.
  k^3 ln k coefficient magnitude (signed as A): wave 10.778, formula 10.800 a.u.
alpha = 10.00 a.u., A = -1.50 bohr:
  k^2 coefficient magnitude: wave 10.47204, formula 10.47198 a.u.
  k^3 ln k coefficient magnitude (signed as A): wave -20.045, formula -20.000 a.u.
Tail cut at 10.0 bohr: scattering length 2.16396 bohr
Shift ratio on doubling k (0.002 to 0.004 a.u.): cut 4.0001, full 1.9624
p-wave phase / (pi alpha k^2/15) at k = 0.002 a.u.: 0.9854
Triplet model: A = 1.80 bohr, wall R = 2.44629 bohr
E (meV), k (a.u.), tan(delta): wave, 1 term, 2 terms, with log
    1.000 0.008573 -0.015751 -0.015432 -0.015778 -0.015746
    5.000 0.019170 -0.035999 -0.034506 -0.036238 -0.035937
   10.000 0.027111 -0.051662 -0.048799 -0.052263 -0.051486
   25.852 0.043590 -0.085333 -0.078462 -0.087416 -0.084613
  100.000 0.085731 -0.177545 -0.154316 -0.188952 -0.172235
Temperature: 300 K; thermal energy kT: 25.852 meV
At kT: -tan(delta)/k = 1.9576 bohr
At kT: |log term / k^2 term| = 0.313
Half of k^2 term gathered by k r = 1.7961
  this radius at kT: 2.180 nm
Triplet s-wave cross section at kT: 13.3883 x 1e-20 m^2
  zero-energy value: 11.4014 x 1e-20 m^2
  value with the term linear in k: 14.0036 x 1e-20 m^2
Singlet model: A = 6.0 bohr, wall R = 0.60932 bohr
  singlet s-wave cross section at kT: 125.228 x 1e-20 m^2
  spin-averaged cross section at kT: 41.348 x 1e-20 m^2
  singlet share of the average: 75.7 %
Hard-wall model p wave at kT (wall fitted to s wave only, no p-wave exchange): tan(delta_1) = 0.001220
  p-wave / s-wave total cross section: 0.062 %
  momentum-transfer (s,p) / s-wave cross section: 1.0292
r^-6 tail, A held: wall 2.40845 bohr, tan(delta) at kT -0.085300
  relative change of tan(delta): -0.04 %
Gas at 1.0 Torr: mean atom spacing 31.44 nm
Electron density 1.0e+16 m^-3: Debye length 11953 nm
Electron / proton mass (recoil): 0.0545 %
PASS
```
